# The AA'XX' spectrum in terms of K, L, M, N

## 1. Premises and conventions

- Four spins 1/2 in an isotropic liquid: A, A' with Larmor frequency $\nu_A$, and X, X' with $\nu_X$. Couplings to all other nuclei are set to zero.
- A symmetry operation exchanges A with A' and X with X' simultaneously. Hence $J_{AX}=J_{A'X'}$ and $J_{AX'}=J_{A'X}$. These two values may differ from each other.
- High field: $|\nu_A-\nu_X|$ is large compared with all four couplings $|J_{AX}|$, $|J_{AX'}|$, $|J_{AA'}|$ and $|J_{XX'}|$.
- Spin operators are dimensionless, energies are divided by $h$, and $\nu_A,\nu_X>0$ for a positive gyromagnetic ratio.
- High temperature: the populations differ from equality to first order in the Zeeman energy, and coupling energies are dropped against Larmor frequencies in the populations. After a short 90° pulse, the integrated intensity of an A line is then proportional to $|\langle f|F_-|i\rangle|^2$, where $F_-=I_{A-}+I_{A'-}$.

Definitions:

$$K=J_{AA'}+J_{XX'},\quad M=J_{AA'}-J_{XX'},\quad N=J_{AX}+J_{AX'},\quad L=J_{AX}-J_{AX'}.$$

**Claim.** Measured from $\nu_A$, the A half consists of

- a doublet at $\pm N/2$, with half of the intensity of the A half;
- a quartet at $\pm\tfrac12K\pm\tfrac12\sqrt{K^2+L^2}$, with one quarter;
- a quartet at $\pm\tfrac12M\pm\tfrac12\sqrt{M^2+L^2}$, with one quarter.

All sign combinations are taken. The X half has the same form about $\nu_X$.

## 2. Hamiltonian

Pair operators:

$$F_z=I_{Az}+I_{A'z},\quad D_z=I_{Az}-I_{A'z},\quad G_z=I_{Xz}+I_{X'z},\quad E_z=I_{Xz}-I_{X'z}.$$

The transverse part of an A–X coupling changes $F_z$ by $\pm1$ and $G_z$ by $\mp1$. It connects levels whose Zeeman energies differ by $|\nu_A-\nu_X|$. By the high-field premise the couplings are too small to cancel this difference, so the transverse part has no first-order effect. Dropping it leaves $I_{Az}I_{Xz}$ and its partners. The couplings inside each pair commute with $F_z$ and $G_z$ and are kept in full.

For the remaining A–X terms,

$$I_{Az}I_{Xz}+I_{A'z}I_{X'z}=\tfrac12(F_zG_z+D_zE_z),$$
$$I_{Az}I_{X'z}+I_{A'z}I_{Xz}=\tfrac12(F_zG_z-D_zE_z).$$

Multiply the first line by $J_{AX}$, the second by $J_{AX'}$, and add:

$$\frac{H}{h}=-\nu_AF_z-\nu_XG_z+J_{AA'}\,\mathbf I_A\!\cdot\!\mathbf I_{A'}+J_{XX'}\,\mathbf I_X\!\cdot\!\mathbf I_{X'}+\frac N2F_zG_z+\frac L2D_zE_z .$$

$F_z$ and $G_z$ commute with $H$. Their eigenvalues $m_A$ and $m_X$ label the levels.

## 3. Singlet–triplet basis

For each pair take

$$T_+=\alpha\alpha,\quad T_0=\frac{\alpha\beta+\beta\alpha}{\sqrt2},\quad T_-=\beta\beta,\quad S=\frac{\alpha\beta-\beta\alpha}{\sqrt2}.$$

Direct action on these states gives:

- $\mathbf I_A\cdot\mathbf I_{A'}=\tfrac14$ on triplets and $-\tfrac34$ on $S$;
- $D_zT_\pm=0$, $D_zT_0=S$, $D_zS=T_0$;
- $F_-T_+=\sqrt2\,T_0$, $F_-T_0=\sqrt2\,T_-$, $F_-T_-=F_-S=0$.

The same relations hold for the X pair with $E_z$ and $G_-$. In products the A state stands first.

The term in $L$ vanishes if either pair is in $T_+$ or $T_-$. It acts within $m_A=m_X=0$, where it connects $T_0T_0$ with $SS$, and $T_0S$ with $ST_0$.

## 4. The doublet: $m_X=\pm1$

The X pair is in $T_+$ or $T_-$, so the $L$ term is zero. For an A triplet,

$$\frac Eh=-\nu_Am_A+\frac N2m_Am_X+\text{terms independent of }m_A.$$

Both A transitions, $T_+\to T_0$ and $T_0\to T_-$, lower $m_A$ by one. Each has the frequency

$$\nu=\nu_A-\frac N2m_X .$$

Each has intensity $(\sqrt2)^2=2$. The two coincide, so each value of $m_X$ gives one line of intensity 4. The result is a doublet of separation $|N|$ and total intensity 8.

The total over all A transitions is $\mathrm{Tr}(F_+F_-)=16$: the A pair contributes $2+2=4$, and there are four X states. The doublet therefore carries half.

## 5. The quartets: $m_X=0$

**Middle levels.** With $m_A=m_X=0$ the Zeeman terms and the $N$ term vanish. The two blocks are

$$\{T_0T_0,SS\}:\;\begin{pmatrix}\tfrac14K&\tfrac12L\\ \tfrac12L&-\tfrac34K\end{pmatrix},$$

$$\{T_0S,ST_0\}:\;\begin{pmatrix}\tfrac14J_{AA'}-\tfrac34J_{XX'}&\tfrac12L\\ \tfrac12L&\tfrac14J_{XX'}-\tfrac34J_{AA'}\end{pmatrix}.$$

Both have the mean diagonal element $-K/4$. Their diagonal differences are $K$ and $M$. With $Q=K$ for the first block and $Q=M$ for the second, both read

$$-\frac K4\,\mathbf 1+\frac12\begin{pmatrix}Q&L\\L&-Q\end{pmatrix}.$$

The square of the last matrix, without its factor $\tfrac12$, is $(Q^2+L^2)\mathbf 1$, and its trace is zero. Hence

$$\frac{E_\pm}{h}=-\frac K4\pm\frac{R_Q}2,\qquad R_Q=\sqrt{Q^2+L^2}.$$

**Weights.** Let $w_\pm$ be the weight of the first basis state ($T_0T_0$ or $T_0S$) in the level $E_\pm$, for $R_Q>0$. Normalisation gives $w_++w_-=1$. The first diagonal element gives $R_Q(w_+-w_-)=Q$. Therefore

$$w_\pm=\frac12\left(1\pm\frac Q{R_Q}\right).$$

**Outer levels.** For $Q=K$ these are $T_+T_0$ and $T_-T_0$. For $Q=M$ they are $T_+S$ and $T_-S$. The pair couplings contribute the same amount as in the first diagonal element of the block, since $T_\pm$ and $T_0$ have equal $\mathbf I_A\cdot\mathbf I_{A'}$:

$$\frac{E(T_\pm\ldots)}h=\mp\nu_A-\frac K4+\frac Q2 .$$

**Transitions.** $F_-$ leaves the X state unchanged and annihilates an A singlet. It therefore reaches or leaves a middle level through the first basis state alone, with intensity $2w_\pm$. Subtracting energies:

| Transition | Offset from $\nu_A$ | Intensity |
|---|---|---|
| $T_+\ldots\to E_+$ | $-\tfrac12Q+\tfrac12R_Q$ | $1+Q/R_Q$ |
| $T_+\ldots\to E_-$ | $-\tfrac12Q-\tfrac12R_Q$ | $1-Q/R_Q$ |
| $E_+\to T_-\ldots$ | $+\tfrac12Q-\tfrac12R_Q$ | $1+Q/R_Q$ |
| $E_-\to T_-\ldots$ | $+\tfrac12Q+\tfrac12R_Q$ | $1-Q/R_Q$ |

These are the claimed positions. Each quartet has total intensity 4, a quarter of 16.

For either sign of $Q$, as fractions of the A half:

$$\text{inner: }\pm\frac{R_Q-|Q|}2,\quad\frac1{16}\left(1+\frac{|Q|}{R_Q}\right)\text{ each};$$

$$\text{outer: }\pm\frac{R_Q+|Q|}2,\quad\frac1{16}\left(1-\frac{|Q|}{R_Q}\right)\text{ each}.$$

**X half.** Exchanging the roles of the pairs leaves $K$, $L$, $N$ unchanged and turns $M$ into $-M$. The set of offsets and intensities is even in $M$, so the X half repeats the A half about $\nu_X$.

## 6. Checks and consequences

**Limit $L=0$.** Now $J_{AX}=J_{AX'}=J$ and $N=2J$. The doublet lies at $\pm J$, with a quarter of the intensity in each line. For $Q\neq0$, $R_Q=|Q|$: the outer lines have zero intensity and the inner lines fall at offset zero. If $Q=0$ as well, the block is a multiple of the unit matrix and all four transitions fall at zero. In both cases the centre carries half. This is the A$_2$X$_2$ triplet $1:2:1$ with spacing $|J|$.

**Second moment.** Weighting squared offsets by intensity fractions, the doublet gives $N^2/8$. Each quartet gives

$$\frac{(R_Q+|Q|)(R_Q-|Q|)^2+(R_Q-|Q|)(R_Q+|Q|)^2}{32R_Q}=\frac{L^2}{16}.$$

The sum is

$$\langle\delta^2\rangle=\frac{N^2+L^2}8=\frac{J_{AX}^2+J_{AX'}^2}4 .$$

A direct argument agrees. $F_-$ commutes with $\mathbf I_A\cdot\mathbf I_{A'}$, so the second moment comes from the field of the X spins alone. At spin A this field is $J_{AX}I_{Xz}+J_{AX'}I_{X'z}$. Its mean square over the four X states is $(J_{AX}^2+J_{AX'}^2)/4$, and spin A' gives the same value.

**Reading the spectrum.** Let one quartet have inner offset $a$ and outer offset $b$, both taken positive. Then

$$|Q|=b-a,\qquad |L|=2\sqrt{ab}.$$

The doublet gives $|N|$. The half spectrum is unchanged by $K\leftrightarrow M$ and by a sign change of any of the four parameters. In particular, $K\leftrightarrow M$ reverses the sign of $J_{XX'}$ at fixed $J_{AA'}$, so line positions and intensities do not fix that relative sign.

## 7. Illustration: model of o-dichlorobenzene at high field

With chlorine on ring carbons 1 and 2, protons 3 and 6 are A and A', and protons 4 and 5 are X and X'. Then $J_{AX}=J_{34}$, $J_{AX'}=J_{35}$, $J_{AA'}=J_{36}$ and $J_{XX'}=J_{45}$.

Assumed model parameters:

- $J_{AA'}$ = 0.5 Hz and $J_{XX'}$ = 7.5 Hz;
- $J_{AX}$ = 8 Hz and $J_{AX'}$ = 1.5 Hz;
- a shift difference of 0.25 ppm, with A at the higher frequency.

At a proton frequency of 1200 MHz, $\nu_A-\nu_X$ = 300 Hz. This is more than ten times the largest coupling.

The combinations are $K$ = 8 Hz, $M$ = −7 Hz, $N$ = 9.50 Hz and $L$ = 6.50 Hz. The roots are $R_K$ = 10.31 Hz and $R_M$ = 9.552 Hz.

| Lines of the A half | Offset from $\nu_A$ / Hz | Share of the A half, each line / % |
|---|---|---|
| doublet | ± 4.750 | 25.00 |
| $K$ quartet, inner | ± 1.154 | 11.10 |
| $K$ quartet, outer | ± 9.154 | 1.40 |
| $M$ quartet, inner | ± 1.276 | 10.83 |
| $M$ quartet, outer | ± 8.276 | 1.67 |

Reading back the $K$ quartet gives $b-a$ = 8 Hz and $2\sqrt{ab}$ = 6.50 Hz, which are $|K|$ and $|L|$.

**High-field premise in this model.** Restore the transverse A–X couplings and diagonalise the full 16-level Hamiltonian. Levels matched in ascending order within each total $m_A+m_X$ differ from those of the truncated Hamiltonian by at most 0.11 Hz. A transition frequency is a difference of two levels, so it moves by at most 0.22 Hz. The table gives the positions in the high-field limit of the model.